Reading a Heater's Temperature Oscillation from Its Third-Harmonic Voltage

A narrow metal line on a chip can serve as heater and thermometer at once. An alternating current warms it, the warming changes its resistance, and the changed resistance shows up in the voltage. The line cools and warms twice per current cycle, yet the useful signal appears at three times the drive frequency. To use that signal one needs the factor linking it to the temperature amplitude, and the conditions under which the factor holds.

**Conventions and the voltage relation**

A current source drives the line with

I(t) = I0 cos ωt.

Let θ(t) be the line's average temperature rise above its unheated state. Over the small range involved, the resistance is taken as linear:

R = R0(1 + αθ), α = (1/R0) dR/dT.

Both R0 and α belong to the unheated state. The average along the line is the right quantity because successive pieces are in series and their resistances add. Across the width the pieces are in parallel, and the average is correct to first order in α times the temperature differences there.

A capital letter with a harmonic number denotes a complex amplitude, or phasor. For example, Θ2 contributes Re(Θ2 e^{2iωt}) to θ. Its modulus is the zero-to-peak amplitude, half the peak-to-peak swing.

If resistance changes are at first ignored in the heating, the Joule power is

I²R0 = I0²R0 cos² ωt = P(1 + cos 2ωt), P = I0²R0/2.

The factor ½ comes from cos² a = ½(1 + cos 2a). Heating does not depend on the sign of the current, which is why the oscillation has frequency 2ω. The mean power and the amplitude of the oscillating power are both P.

For linear heat flow, the temperature response at angular frequency Ω is the power phasor times a thermal impedance Z(Ω), in K/W. Therefore

Θ0 = P Z(0), Θ2 = P Z(2ω),

θ(t) = Θ0 + Re(Θ2 e^{2iωt}).

The voltage is the product of current and resistance:

V(t) = I0R0 cos ωt [1 + αΘ0 + α Re(Θ2 e^{2iωt})].

To separate its frequencies, write Θ2 = |Θ2|e^{iφ} and use cos a cos b = ½cos(a+b) + ½cos(b−a), with a = ωt and b = 2ωt + φ:

cos ωt · |Θ2| cos(2ωt + φ) = ½|Θ2| cos(3ωt + φ) + ½|Θ2| cos(ωt + φ).

Half of the product goes to 3ω and half returns to ω. The voltage phasors are thus

V3 = ½ I0R0 α Θ2,

V1 = I0R0(1 + αΘ0 + ½αΘ2).

When α|Θ0| and α|Θ2| are small, V1 may be replaced by I0R0 in the first equation:

V3 ≈ ½ α V1 Θ2, |V3| ≈ ½ |α| |V1| |Θ2|.

This is the required relation. Solved for temperature, it reads

Θ2 ≈ 2V3/(αV1).

V1 and V3 may both be peak values or both rms values, since their ratio is the same. The result is a peak temperature amplitude in either case. The phase of V3, measured with the current as cos ωt, is the thermal phase if α is positive; a negative α adds 180°.

**A check in the slow limit**

The factor ½ can be checked without phasors. If the drive is so slow that temperature follows power at once, θ = Z(0)I²R0, and

V = R0I + αZ(0)R0²I³.

Since cos³ a = ¾cos a + ¼cos 3a, the third harmonic is

V3 = ¼ αZ(0)R0²I0³ = ½ I0R0α · [½I0²R0 Z(0)] = ½ I0R0αΘ2.

The bracket is PZ(0), which is Θ2 in this limit. The signal grows as the cube of the current: two powers make the heat and one reads the resistance. This scaling alone does not prove a thermal origin. A contact with an extra voltage κI³ also gives a third harmonic, κI0³/4, with the same current dependence.

**The first error of the reading**

The resistance oscillation also modulates the heating. To first order in α, the power is

P(1 + cos 2ωt)[1 + αΘ0 + α Re(Θ2 e^{2iωt})].

The product of cos 2ωt with the last term contains ½α Re(Θ2 e^{4iωt}). This makes a power phasor ½αPΘ2 at 4ω and hence a temperature phasor

Θ4 = ½ αP Z(4ω) Θ2.

Mixing with the current takes half of Θ4 down to 3ω and half up to 5ω. The third harmonic becomes

V3 = ½ I0R0α(Θ2 + Θ4).

Insert this and the expression for V1 into the reading 2V3/(αV1), and divide by the true Θ2:

2V3/(αV1Θ2) = [1 + Θ4/Θ2]/[1 + αΘ0 + ½αΘ2].

Expanding the denominator to first order gives the relative error

ε = −αΘ0 − ½αΘ2 + ½αP Z(4ω).

The first two terms arise because V1 already contains the heated resistance and the returned half of the mixing. The third is the signal from Θ4. Dividing by the cold value I0R0 instead of V1 removes the first two terms and leaves the third.

A single thermal mass shows the size of ε. Let it have heat capacity c and conductance G to its surroundings, so that Z(Ω) = 1/(G + iΩc), and choose ωc = G. The real part of ε, which is the amplitude error to first order, is then

Re ε = −(αP/G)[1 + ½ Re 1/(1+2i) − ½ Re 1/(1+4i)]

= −(αP/G)[1 + 0.100 − 0.029] = −1.071 αP/G.

Direct time integration of this self-heated resistor gave errors of −1.07% for αP/G = 0.01 and −0.535% for αP/G = 0.005, relative to the reading expected from the true amplitude. Halving the heating halved the error, as a first-order correction should.

**When the source is not a current source**

Suppose a voltage source Vs cos ωt feeds the line through a fixed resistance Rs. The voltage across the line is

V = Vs cos ωt · R/(R + Rs).

For a small change δR about R0,

d[R/(R + Rs)]/dR = Rs/(R0 + Rs)².

With δR = R0α Re(Θ2 e^{2iωt}), the same mixing factor ½ gives

V3 = ½ Vs R0Rs αΘ2/(R0 + Rs)².

To leading order V1 = VsR0/(R0 + Rs), so

V3 = ½ αV1Θ2 · Rs/(Rs + R0).

For Rs much larger than R0 the current-source result returns. For Rs = 0 the third harmonic across the line vanishes, because the source fixes that voltage; the resistance oscillation then appears in the current. In a four-wire measurement, constant lead resistance outside the voltage taps counts as part of Rs.

**The temperature amplitude for a line on a wafer**

The voltage relation does not depend on how Z arises. A heat-flow model is needed to predict the amplitude or to extract a conductivity.

Let the line have width 2b and length l, on a wafer of thickness d, conductivity k and heat capacity C per volume. Take x across the line and z into the wafer. Heat of amplitude p enters uniformly under the line, the rest of the top face is insulated, and the back face stays at fixed temperature. Heat flow along y, the line direction, is neglected for now. The temperature phasor T(x,z) obeys

k(∂²T/∂x² + ∂²T/∂z²) = iΩC T.

A Fourier transform in x, with wavenumber λ, gives

d²T̃/dz² = m²T̃, m² = λ² + q², q² = iΩC/k.

The solution that vanishes at z = d is T̃ = A sinh[m(d−z)]. The entering flux is p/(2bl) for |x| < b, and its transform is

[p/(2bl)] · 2 sin(λb)/λ = (p/l) S(λ), S(λ) = sin(λb)/(λb).

Equating this to −k dT̃/dz at z = 0, which is kAm cosh(md), fixes A. The surface transform is

T̃(λ,0) = (p/(lk)) S(λ) tanh(md)/m.

Averaging e^{iλx} over the width gives another S(λ). The inverse transform carries 1/(2π), and the integrand is even in λ, so the integral over all λ is twice that over positive λ. A contact of resistance–area product r adds a temperature step r·p/(2bl). Dividing by p,

Z(Ω) = (1/(πlk)) ∫₀^∞ S² tanh(md)/m dλ + r/(2bl).

The length 1/|q| measures how far the thermal wave reaches. If it is much larger than b but much smaller than d, the integral simplifies. Set tanh(md) = 1 and call the integral J. Differentiating 1/m at fixed material properties gives

dJ/d ln Ω = −½ ∫₀^∞ S² q²/(λ² + q²)^{3/2} dλ.

The integrand is largest at small λ and falls off as 1/λ³ once λ is well above |q|. Since b|q| is small, S ≈ 1 over the whole range that matters. Since q²/(λ² + q²)^{3/2} is the derivative of λ/(λ² + q²)^{1/2}, the remaining integral equals 1. Thus dJ/d ln Ω = −½, and at fixed current amplitude

dΘ2/d ln ω = −P/(2πlk).

For a line much longer than 1/|q|, the slope against the logarithm of frequency gives k, and the contact resistance drops out. The same result fixes the out-of-phase part. J depends on frequency through q² alone and is real when q² is real and positive, so J = constant − ½ ln(q²b²) with a real constant. For q² = i|q|² the logarithm has imaginary part π/2, hence Im J = −π/4 and

Im Θ2 = −P/(4lk).

**Worked example: a metal line on silicon carbide**

The line is 10 µm wide, 1 mm long and 500 nm thick, with R0 = 10 Ω and α = 0.003 K⁻¹. It lies directly on a semi-insulating SiC wafer 350 µm thick. Rough values are k = 350 W/(m K), C = 2.2 MJ/(m³ K) and r = 10⁻⁸ m² K/W. The drive is 100 mA peak at 2000 Hz. The heating power is

P = ½ (0.1 A)² (10 Ω) = 50 mW.

The slab formula gives |Z(2ω)| = 4.413 K/W, so without resistance feedback

|Θ2| = 0.050 W × 4.413 K/W ≈ 0.2206 K.

Solving heating and resistance together raises this slightly, to 0.2210 K. The mean rise in this two-dimensional model is 0.291 K. It is larger because steady heat spreads through the whole wafer, while the 2ω wave has a thermal length of only 80 µm. The third harmonic expected from the amplitude is

|V3| ≈ ½ (0.1 A)(10 Ω)(0.003 K⁻¹)(0.2210 K) = 331.5 µV peak.

The full solution gives 331.55 µV peak, or 234.4 µV rms, with |V1| = 1.0012 V peak. An experimenter who has only the two voltages finds

|Θ2| ≈ 2(331.55 × 10⁻⁶ V)/[(0.003 K⁻¹)(1.0012 V)] = 0.2208 K.

Relative to the true amplitude in the model, this is low by 0.090%; the first-order formula for ε also predicts 0.090%. Mean heating contributes −αΘ0 = −0.087%; this term assumes an ideal heat sink at the back face, and a mount adding 20 K/W to Z(0) would raise the total error to about 0.39%. The two smaller terms, −0.033% and about +0.030%, nearly cancel here.

The phase of Θ2 is −9.3°, so its out-of-phase part is −0.2210 sin 9.3° = −0.0357 K. The simple limit gives −0.05/(4 × 0.001 × 350) = −0.0357 K as well. The limit applies because b|q| = 5/80 ≈ 0.06, while the wafer is 4.4 thermal lengths thick. At fixed current, its slope predicts that doubling the frequency lowers the in-phase temperature by

[0.05/(2π × 0.001 × 350)] ln 2 = 0.0158 K,

which changes the in-phase part of V3 by about 24 µV. The limit is not exact here: the full slab formula gives 0.0157 K for the doubling, and its local slope at 2000 Hz is about 1.5% smaller than the limit, so k would be read as about 355 instead of 350 W/(m K).

**What changes the temperature, and what spoils the reading**

Two kinds of error must be kept apart. The first makes the real temperature differ from the slab prediction, but V3 still reports the real temperature. The second corrupts the conversion from voltage to temperature.

Hexagonal SiC (the 4H and 6H polytypes) conducts differently along and across its crystal axis. With in-plane conductivity kx and normal conductivity kz, replace m² by (kxλ² + iΩC)/kz and k in front of the integral by kz. For a thick wafer the kernel becomes

1/(kz m) = 1/{√(kxkz) √(λ² + iΩC/kx)}.

The frequency slope therefore measures √(kxkz). Raising kx by 25% with kz held at 350 W/(m K) lowers |Θ2| by 6.2%. The prefactor falls by more than this, but the thermal wave reaches further sideways, which raises the integral, and the contact part does not change.

Heat also escapes past the ends of the line. The two-dimensional model wrongly includes heaters beyond them. On a thick wafer, a surface point source of power p′ gives temperature p′e^{−qρ}/(2πkρ) at distance ρ. For points separated by s across the width, the missing sources beyond one end lower the temperature at distance y from that end by

(p/l)/(2πk) ∫_y^∞ e^{−qρ}/ρ du, ρ² = u² + s².

Average over the length and count both ends. For l much longer than 1/|q|, the y integral may run to infinity, and exchanging the order of integration turns it into a factor u. With u du = ρ dρ, the loss of impedance is

(1/(πkl²)) ∫_{|s|}^∞ e^{−qρ} dρ = e^{−q|s|}/(πkl²q),

still to be averaged over pairs of points across the width. In the example this lowers |Θ2| by 1.3%. The effect on a measured conductivity is larger. Because the loss varies as 1/q, it reduces the in-phase frequency slope by the fraction Re[1/(ql)], 5.6% here, and the out-of-phase part by 4/π times that fraction, about 7%. The long-line formulas then give a k that is too high by a similar percentage. The mean rise falls by about 5%, because steady heat spreads sideways over a distance set by the wafer thickness, which is not very small compared with the line length. Heating the metal itself takes an oscillating power of 0.14% of P, mostly out of phase with the main heat flow, so its effect on the amplitude is smaller still, about 0.02%; it shifts the frequency slope by about 0.4% and the out-of-phase part by about 0.8%. The metal also conducts heat sideways, so the flux under the line is not quite uniform. For a metal conductivity near 150 W/(m K) this lowers |Z(2ω)| by about 0.2%, and by about 0.5% for a fully isothermal strip.

Errors of the second kind act on the voltage:

• A source resistance of 1000 Ω multiplies V3 by 1000/1010, a loss of 1.0% at given V1 and Θ2.

• The ratio |V3|/|V1| is only 331 ppm. A source whose own third harmonic is 10 ppm of the fundamental adds a voltage equal to 3.0% of the signal. If it is in phase with V3, the whole 3.0% enters the amplitude. Subtracting the voltage of a series resistor of equal R0 and negligible heating removes this part, because both elements carry the same distorted current.

• Johnson noise at 300 K is 0.41 nV rms in a 1 Hz bandwidth, negligible beside 234 µV rms.

• A relative error in α produces, to first order, an equal and opposite relative error in Θ2. R0 and α must refer to the same temperature. The product R0α = dR/dT avoids the ambiguity. It enters directly in Θ2 ≈ 2V3/(I0 dR/dT), where V3 and I0 must both be peak values or both rms values.

**How the example compares with a real device**

The implied resistivity, 5 µΩ cm, is plausible for a thin film of a good metal. The peak current density of 2 MA/cm² is high for long operation, and electromigration should be considered. The least certain input is the contact: r = 10⁻⁸ m² K/W supplies 1 K/W of the impedance. Doubling it raises the in-phase impedance from about 4.4 to 5.4 K/W and the amplitude by about 22%. On a conducting wafer the line also needs an insulating film. For a film much thinner than the line width and much less conductive than the wafer, heat crosses it almost straight down, so a thickness t and conductivity kf add t/kf to r. A 100 nm oxide with a rough kf of 1.3 W/(m K) would add about 7.7 K/W, more than the whole impedance of the example. The absolute amplitude then mainly measures the film, while the frequency slope still measures the wafer, provided the film and the metal line store little heat and the thermal length stays well above the line width and well below both the wafer thickness and the line length. The metal's heat capacity c changes Z by about −iΩcZ², so a film makes it matter more. With a rough oxide heat capacity of 1.6 MJ/(m³ K), storage in metal and film together shifts the slope by about 1.4% and the out-of-phase part by about 7% for the 100 nm oxide, and the slope by about 11% for a 500 nm oxide.

The remaining values of the example are listed in the numerical output below.

Computed values

```
Line width: 10 um
Line length: 1 mm
Metal thickness: 500 nm
Cold resistance R0: 10 ohm
Resistance coefficient alpha: 0.003 1/K
Current amplitude I0: 100 mA
Drive frequency: 2000 Hz
SiC conductivity (rough): 350 W/(m K)
SiC heat capacity (rough): 2.2 MJ/(m3 K)
Wafer thickness: 350 um
Contact resistance-area (rough): 1e-08 m2 K/W
Implied metal resistivity: 5 uohm cm
Peak current density: 2 MA/cm2
Mean power P = 2w power amplitude: 50 mW
Thermal length 1/|q| at 2w: 79.56 um
Steady impedance Z(0): 5.817 K/W
Impedance |Z(2w)|: 4.413 K/W
Contact part of Z: 1 K/W
Phase of Theta2: -9.286 degree
Mean temperature rise Theta0: 0.2912 K
Oscillation amplitude |Theta2|: 0.22097 K
4w temperature amplitude |Theta4|: 68.05 uK
Fundamental |V1|, peak: 1.0012 V
Third harmonic |V3|, peak: 331.55 uV
Third harmonic |V3|, rms: 234.44 uV
Ratio |V3|/|V1|: 331.2 ppm
Amplitude recovered from voltages: 0.22077 K
Recovery error in amplitude: -0.0896 %
First-order predicted error, real part: -0.0898 %
Time-domain test error, alpha*P/G = 0.01: -1.07 %
Time-domain test error, alpha*P/G = 0.005: -0.535 %
Assumed in-plane/normal conductivity ratio: 1.25 (no unit)
Anisotropy changes |Theta2| by: -6.16 %
End loss changes |Theta2| by: -1.26 %
Metal heat capacity (rough): 2.5 MJ/(m3 K)
Power stored in metal / 2w power: 0.139 %
Assumed source resistance: 1000 ohm
Source resistance changes |V3| by: -0.99 %
Assumed source third-harmonic distortion: 10 ppm
Distortion voltage / |V3|: 3.02 %
Temperature for noise estimate: 300 K
Johnson noise, rms in 1 Hz: 0.407 nV
```
